**Arrest of a widening film buckle by mode-dependent toughness**

The program tests whether the side cracks of a straight buckle, of half-width $b$ in a film of thickness $h$ under compressive stress $\sigma$, can stop because sliding raises the interface toughness $\Gamma$. Here $r=\sigma/\sigma_c$ is the stress relative to the threshold $\sigma_c$ for a straight buckle, $G$ is the energy release rate, and $\psi$ is the mode angle, zero in pure opening and −90° in pure sliding. It asserts that the derived buckle height, edge loads, $G$ and $\psi$ agree with a separate minimization of the plate energy. A Galerkin solution of a cracked half-plane supplies the angle $\omega$; two different loads give 52.07° and 52.06°. For the example with clamped edges, growth starts at $b=4.48$ µm and stops at 6.37 µm, while $\psi$ changes from −54.2° to −71.1°. The program also asserts that this arrest disappears when the toughness is constant at its pure-opening value or frozen at its starting value. For a constant toughness of $1.2G_0$, where $G_0=\sigma^2h/2\bar E$ and $\bar E$ is the plane-strain modulus, it confirms that the formula for $G$ crosses the toughness twice, the second time while falling. That second crossing, at $r=8.2$, lies beyond pure sliding, so in this case contact of the faces would intervene first. The remaining output sizes the effects of mode sensitivity, elastic mismatch (through $\omega$ alone), slope, heating and wavy instability. The width shift printed for edge rotation covers only the change in $\sigma_c$ and is not the shift of the arrest: full edge compliance moves the arrest outwards by about 10%.

## Numerical check

```python
# RESULT UNDER TEST
# A compressed film that has buckled over a long debonded strip (half-width b)
# can stop widening because the side cracks turn from opening towards sliding,
# and the interface toughness rises with that mode angle.
#   r = sigma/sigma_c = (b/b_c)^2, sigma_c = pi^2 Ebar h^2/(12 b^2)
#   G = G0 (1-1/r)(1+3/r), G0 = sigma^2 h/(2 Ebar)
#   psi = omega - 90 deg - arctan(sqrt(r-1)/2)     (mode angle, K1 + i K2)
#   Gamma = Gamma_I (1 + tan^2((1-lam) psi))       (toughness model)
# h: film thickness, Ebar: plane-strain modulus, M: edge moment,
# dN: released membrane force, omega: angle fixed by the cracked half-plane.
import numpy as np
from numpy.polynomial import Polynomial, Legendre
from numpy.polynomial.legendre import leggauss
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.special import jv

pi = np.pi
deg = pi / 180


# ---------- cracked half-plane: crack |x|<1 at depth eta below a free surface
def crack_solutions(eta, mismatches):
    """Galerkin solution; returns tip (K1,K2) for a moment load and for a
    membrane load, and the opened area under unit pressure. Ebar/4 = 1."""
    gx, gw = leggauss(16)
    starts = np.arange(0, 18 / eta, 4.0)
    k = (starts[:, None] + 2 * (gx + 1)).ravel()
    wk = np.tile(2 * gw, len(starts))
    order = np.arange(100)
    bessel = jv(order[:, None] + 1, k) * (order + 1)[:, None]
    even, odd = bessel[::2], bessel[1::2]
    q = k * eta
    decay = np.exp(-2 * q)
    nn = 1 - decay * (1 + 2 * q + 2 * q**2)
    ss = 1 - decay * (1 - 2 * q + 2 * q**2)
    ns = 2 * q**2 * decay
    sign = (-1.0) ** np.arange(50)
    tip_even, tip_odd = sign * (order[::2] + 1), sign * (order[1::2] + 1)
    results = []
    for al in mismatches:   # al = (Ebar_film-Ebar_sub)/(Ebar_film+Ebar_sub)
        m11, m22, m12 = 1 - al + al * nn, 1 - al + al * ss, al * ns
        det = m11 * m22 - m12**2
        k11 = (nn * m22 - ns * m12) / det
        k22 = (ss * m11 - ns * m12) / det
        k12 = (ns * m11 - nn * m12) / det
        a11 = pi * (even * (wk / k * (k11 - 1))) @ even.T
        a22 = pi * (odd * (wk / k * (k22 - 1))) @ odd.T
        a12 = pi * (even * (wk / k * k12)) @ odd.T
        a11 += np.diag(pi * (order[::2] + 1) / 2)
        a22 += np.diag(pi * (order[1::2] + 1) / 2)
        matrix = np.block([[a11, a12], [a12.T, a22]])
        rhs = np.zeros((100, 2))
        rhs[0, 0] = pi / 2             # unit pressure: edge moment 1/3
        rhs[0, 1] = -eta * pi / 4      # pressure cancelling the couple of
        rhs[50, 1] = -pi / 4           # a linear shear load: membrane only
        c = np.linalg.solve(matrix, rhs)
        k1 = np.sqrt(pi) * tip_even @ c[:50]
        k2 = np.sqrt(pi) * tip_odd @ c[50:]
        results.append((k1, k2, c[0, 0] * pi / 2))
    return results


etas = np.array([1 / 20, 1 / 40, 1 / 80])
mismatches = [0.0, 0.1, -0.1]
solutions = [crack_solutions(e, mismatches) for e in etas]


def to_zero(values):
    return np.polyfit(etas, values, 2)[-1]


omegas = []
for i in range(3):
    angles = [np.arctan2(s[i][1][0], s[i][0][0]) for s in solutions]
    omegas.append(pi / 2 + to_zero(angles))
omega = omegas[0]
angle_N = to_zero([np.arctan2(s[0][1][1], s[0][0][1]) for s in solutions])
omega_N = pi + angle_N
assert abs(omega - omega_N) < 0.5 * deg      # K vectors are perpendicular
energy_ratio = to_zero([(s[0][0][0]**2 + s[0][1][0]**2) / (6 / 9 / e**3)
                        for s, e in zip(solutions, etas)])
assert abs(energy_ratio - 1) < 0.01          # G = 6 M^2/(Ebar h^3)
area_ratio = np.array([s[0][2] / (2 / (15 * e**3))
                       for s, e in zip(solutions, etas)])
assert abs(to_zero(area_ratio) - 1) < 0.01   # clamped-plate limit
chi = to_zero((area_ratio - 1) / (5 * etas))  # edge rotation: b -> b + chi h in sigma_c only

# ---------- polynomial bases for the clamped strip, y in [-1,1]
y, wy = leggauss(40)
wall = Polynomial([1, 0, -1])
legendre = [Legendre.basis(j).convert(kind=Polynomial) for j in range(12)]
plate = [wall**2 * p for p in legendre]
inplane = [wall * p for p in legendre]
W0, W1, W2 = [np.array([(p.deriv(d) if d else p)(y) for p in plate])
              for d in range(3)]
F0, F1 = [np.array([(p.deriv(d) if d else p)(y) for p in inplane])
          for d in range(2)]


def gram(a, b):
    return (a * wy) @ b.T


# ---------- buckled film by energy minimization (units h = 1, Ebar = 1)
SYM = slice(0, 12, 2)
bend_m, slope_m = gram(W2[SYM], W2[SYM]), gram(W1[SYM], W1[SYM])
edge_curv = np.array([p.deriv(2)(1.0) for p in plate[SYM]])
centre = np.array([p(0.0) for p in plate[SYM]])


def minimum_energy(b, e0):
    B, S = bend_m / b**3, slope_m / b

    def energy(a):
        strain = -e0 + a @ S @ a / (4 * b)
        value = a @ B @ a / 24 + b * strain**2
        return value / e0**2, (B @ a / 12 + strain * S @ a) / e0**2

    start = np.zeros(6)
    start[0] = 1.5
    best = minimize(energy, start, jac=True, method="BFGS",
                    options={"gtol": 1e-9, "maxiter": 2000})
    a = best.x * np.sign(centre @ best.x)
    strain = -e0 + a @ S @ a / (4 * b)
    return (best.fun * e0**2, centre @ a, edge_curv @ a / b**2 / 12,
            e0 + strain)


def numerical_G(b, e0):
    d = 0.002 * b
    slope = (minimum_energy(b + d, e0)[0]
             - minimum_energy(b - d, e0)[0]) / (2 * d)
    return -0.5 * (slope - e0**2)


# ---------- derived formulas
def G_rel(r):
    return (1 - 1 / r) * (1 + 3 / r)


def psi_of(r, om):
    return om - pi / 2 - np.arctan(np.sqrt(r - 1) / 2)


def rise(psi, lam):
    return 1 + np.tan((1 - lam) * psi)**2


def crossings(om, lam, load, r_max=None):
    """Ratios r at which G = Gamma; load = G0/Gamma_I."""
    top = r_max or 1 + 4 * np.tan(om)**2

    def excess(r):
        return load * G_rel(r) - rise(psi_of(r, om), lam)

    grid = np.linspace(1 + 1e-9, top, 6000)
    v = excess(grid)
    return [brentq(excess, grid[i], grid[i + 1])
            for i in range(len(grid) - 1) if v[i] * v[i + 1] < 0]


# ---------- worked example (rough values, nitride film on silicon)
E, nu, sigma, h = 160e9, 0.25, 1.5e9, 400e-9
Gamma_I, lam = 1.25, 0.25
Ebar = E / (1 - nu**2)
e0 = sigma / Ebar
G0 = sigma**2 * h / (2 * Ebar)
load = G0 / Gamma_I
b_c = pi * h * np.sqrt(Ebar / (12 * sigma))
r_slide = 1 + 4 * np.tan(omega)**2
roots = crossings(omega, lam, load)
assert len(roots) == 2
r_start, r_stop = roots

# height, loads, energy release and mode angle against the minimized energy
for r in (1.3, r_stop, 5.0):
    b = b_c / h * np.sqrt(r)
    _, height, M, dN = minimum_energy(b, e0)
    xi = np.sqrt(4 / 3 * (r - 1))
    assert abs(height / xi - 1) < 1e-3
    assert abs(M / (e0 / r * xi / 2) - 1) < 1e-3
    assert abs(dN / (e0 * (1 - 1 / r)) - 1) < 1e-3
    assert abs(numerical_G(b, e0) / (e0**2 / 2 * G_rel(r)) - 1) < 1e-3


def numerical_balance(r):
    """G/Gamma from minimized energy and computed edge loads."""
    b = b_c / h * np.sqrt(r)
    _, _, M, dN = minimum_energy(b, e0)
    k1 = np.sqrt(12) * M * np.sin(omega) - dN * np.cos(omega)
    k2 = -np.sqrt(12) * M * np.cos(omega) - dN * np.sin(omega)
    psi = np.arctan2(k2, k1)
    assert abs(psi - psi_of(r, omega)) < 1e-3
    return numerical_G(b, e0) * Ebar * h / (Gamma_I * rise(psi, lam))


assert abs(numerical_balance(r_stop) - 1) < 2e-3
assert numerical_balance(0.85 * r_stop) > 1 > numerical_balance(1.15 * r_stop)
assert numerical_balance(0.9 * r_start) < 1 < numerical_balance(1.1 * r_start)

# controls: what happens without the rise of toughness
wide = np.linspace(r_start * 1.001, 2000, 200000)
frozen = Gamma_I * rise(psi_of(r_start, omega), lam)
assert np.all(G0 * G_rel(wide) > frozen)               # frozen: no arrest
assert len(crossings(omega, 1.0, load, 2000)) == 1     # constant: no arrest
assert len(crossings(omega, 1.0, 1 / 1.2, 2000)) == 2  # falling G recrosses
lam_max = 1 - np.arccos(1 / np.sqrt(load * G_rel(r_slide))) / (pi / 2)
assert len(crossings(omega, lam_max - 0.02, load)) == 2
assert len(crossings(omega, lam_max + 0.02, load)) == 1


def log_slope(f, r):
    d = 1e-5
    return 2 * (np.log(f(r * (1 + d))) - np.log(f(r * (1 - d)))) / (2 * d)


slope_G = log_slope(G_rel, r_stop)
slope_T = log_slope(lambda r: rise(psi_of(r, omega), lam), r_stop)
assert slope_T > slope_G


# ---------- stability of the straight buckle against wavy shapes
def wavy_stiffness(k, xi, n_across, n_along):
    """Lowest stiffness (units sigma_c) for waves cos(kx) along the strip;
    lengths in b, forces in D/b^2, in-plane motion eliminated."""
    s0 = -xi * pi / 2 * np.sin(pi * y)
    Z = np.zeros_like(F0)
    exx = np.vstack([k * F0, Z, Z])
    eyy = np.vstack([Z, F1, s0 * W1])
    gxy = np.vstack([F1, -k * F0, -k * s0 * W0])
    cross = gram(exx, eyy)
    A = 12 * (gram(exx, exx) + gram(eyy, eyy) + nu * (cross + cross.T)
              + (1 - nu) / 2 * gram(gxy, gxy))
    w00, w11 = gram(W0, W0), gram(W1, W1)
    A[24:, 24:] += (gram(W2, W2) + 2 * k**2 * w11 + k**4 * w00
                    - n_across * w11 - n_along * k**2 * w00)
    schur = A[24:, 24:] - A[24:, :24] @ np.linalg.solve(A[:24, :24],
                                                        A[:24, 24:])
    schur = (schur + schur.T) / 2
    return eigh(schur, w11 + k**2 * w00, eigvals_only=True)[0] / pi**2


mu = brentq(lambda m: m * np.sin(m) + np.tanh(1.0) * np.cos(m), pi / 2, pi)
assert abs(wavy_stiffness(1.0, 0.0, mu**2 + 1, mu**2 + 1)) < 1e-6
assert abs(wavy_stiffness(0.0, np.sqrt(0.4), pi**2, 1.3 * pi**2) - 0.6) < 1e-5


def softest(r):
    xi = np.sqrt(4 / 3 * (r - 1))
    along = pi**2 * (r - nu * (r - 1))
    return min(wavy_stiffness(k, xi, pi**2, along)
               for k in np.linspace(0.25, 6, 24))


soft_start, soft_stop = softest(r_start), softest(r_stop)
scan = np.arange(1.1, 12.01, 0.1)
stable = [r for r in scan if softest(r) > 0]

# ---------- printed numbers
print(f"film modulus E = {E/1e9:.0f} GPa, Poisson ratio = {nu:.2f}")
print(f"plane-strain modulus = {Ebar/1e9:.1f} GPa")
print(f"film stress = {sigma/1e9:.2f} GPa, thickness = {h*1e9:.0f} nm")
print(f"Gamma_I = {Gamma_I:.2f} J/m2, lambda = {lam:.2f}")
print(f"omega from moment load = {omega/deg:.2f} deg")
print(f"omega from membrane load = {omega_N/deg:.2f} deg")
print(f"crack energy / beam formula, thin limit = {energy_ratio:.4f}")
print(f"G0 = {G0:.3f} J/m2, G0/Gamma_I = {load:.3f}")
print(f"largest G (r = 3) = {G0*G_rel(3.0):.3f} J/m2")
print(f"straight-buckle threshold b_c = {b_c*1e6:.3f} um")
print(f"mode angle at straight-buckle threshold = {psi_of(1.0, omega)/deg:.2f} deg")
print(f"pure sliding at r = {r_slide:.2f}, "
      f"b = {b_c*np.sqrt(r_slide)*1e6:.2f} um")
for name, r in (("start", r_start), ("arrest", r_stop)):
    p, g = psi_of(r, omega), G0 * G_rel(r)
    K = np.sqrt(Ebar * g) / 1e6
    xi = np.sqrt(4 / 3 * (r - 1))
    print(f"{name}: r = {r:.3f}, b = {b_c*np.sqrt(r)*1e6:.3f} um")
    print(f"{name}: sigma_c = {sigma/r/1e9:.3f} GPa, "
          f"height = {xi*h*1e9:.0f} nm")
    print(f"{name}: M = {sigma/r*h*h*xi/2*1e6:.2f} uN, "
          f"dN = {sigma*(1-1/r)*h:.1f} N/m")
    print(f"{name}: psi = {p/deg:.2f} deg, G = Gamma = {g:.3f} J/m2")
    print(f"{name}: K1 = {K*np.cos(p):.3f}, K2 = {K*np.sin(p):.3f} MPa m^0.5")
print(f"arrest: dlnG/dlnb = {slope_G:.3f}, dlnGamma/dlnb = {slope_T:.3f}")
print(f"G/Gamma at 0.85 r_arrest = {numerical_balance(0.85*r_stop):.4f}")
print(f"G/Gamma at 1.15 r_arrest = {numerical_balance(1.15*r_stop):.4f}")
print(f"toughness frozen at start value = {frozen:.3f} J/m2 (no arrest)")
print(f"largest lambda with arrest before sliding, if buckle stays straight = {lam_max:.3f}")
for other in (0.20, 0.30):
    rr = crossings(omega, other, load)
    print(f"lambda = {other:.2f}: arrest b = "
          f"{b_c*np.sqrt(rr[-1])*1e6:.2f} um ({len(rr)} crossings)")
for al, om in zip(mismatches[1:], omegas[1:]):
    rr = crossings(om, lam, load)
    print(f"mismatch {al:+.1f}: omega = {om/deg:.2f} deg, arrest b = "
          f"{b_c*np.sqrt(rr[-1])*1e6:.2f} um ({len(rr)} crossings)")
b_stop = b_c * np.sqrt(r_stop)
xi = np.sqrt(4 / 3 * (r_stop - 1))
print(f"edge rotation: chi = {chi:.3f}, width shift at fixed sigma_c = {-chi*h*1e6:.2f} um, "
      f"{-100*chi*h/b_stop:.1f} %")
steep = pi * xi * h / (2 * b_stop)
print(f"largest slope at arrest = {steep:.3f}, squared = {100*steep**2:.1f} %")
heat = 1e-6 * 100 * E / (1 - nu)
print(f"100 K at 1 ppm/K mismatch: {heat/1e6:.0f} MPa, "
      f"{100*heat/sigma:.1f} % of stress")
tension = sigma / r_stop * (3 * xi - 1)
print(f"largest tension in film at arrest = {tension/1e9:.2f} GPa")
print(f"softest wavy stiffness / sigma_c: start {soft_start:.3f}, "
      f"arrest {soft_stop:.3f}")
if stable:
    print(f"straight buckle stable in scan: r = {stable[0]:.1f} to "
          f"{stable[-1]:.1f}, {len(stable)} of {len(scan)} points")
else:
    print("straight buckle stable in scan: at no point")
print("verified")
```

Output:

```
film modulus E = 160 GPa, Poisson ratio = 0.25
plane-strain modulus = 170.7 GPa
film stress = 1.50 GPa, thickness = 400 nm
Gamma_I = 1.25 J/m2, lambda = 0.25
omega from moment load = 52.07 deg
omega from membrane load = 52.06 deg
crack energy / beam formula, thin limit = 1.0001
G0 = 2.637 J/m2, G0/Gamma_I = 2.109
largest G (r = 3) = 3.516 J/m2
straight-buckle threshold b_c = 3.869 um
mode angle at straight-buckle threshold = -37.93 deg
pure sliding at r = 7.59, b = 10.66 um
start: r = 1.342, b = 4.482 um
start: sigma_c = 1.118 GPa, height = 270 nm
start: M = 60.36 uN, dN = 152.7 N/m
start: psi = -54.22 deg, G = Gamma = 2.172 J/m2
start: K1 = 0.356, K2 = -0.494 MPa m^0.5
arrest: r = 2.711, b = 6.371 um
arrest: sigma_c = 0.553 GPa, height = 604 nm
arrest: M = 66.86 uN, dN = 378.7 N/m
arrest: psi = -71.11 deg, G = Gamma = 3.506 J/m2
arrest: K1 = 0.250, K2 = -0.732 MPa m^0.5
arrest: dlnG/dlnb = 0.118, dlnGamma/dlnb = 1.463
G/Gamma at 0.85 r_arrest = 1.1006
G/Gamma at 1.15 r_arrest = 0.9031
toughness frozen at start value = 2.172 J/m2 (no arrest)
largest lambda with arrest before sliding, if buckle stays straight = 0.430
lambda = 0.20: arrest b = 5.58 um (2 crossings)
lambda = 0.30: arrest b = 7.22 um (2 crossings)
mismatch +0.1: omega = 53.02 deg, arrest b = 6.53 um (2 crossings)
mismatch -0.1: omega = 51.20 deg, arrest b = 6.22 um (2 crossings)
edge rotation: chi = 0.620, width shift at fixed sigma_c = -0.25 um, -3.9 %
largest slope at arrest = 0.149, squared = 2.2 %
100 K at 1 ppm/K mismatch: 21 MPa, 1.4 % of stress
largest tension in film at arrest = 1.95 GPa
softest wavy stiffness / sigma_c: start 0.234, arrest 0.577
straight buckle stable in scan: r = 1.1 to 6.1, 51 of 110 points
verified
```
